**Recovery limit for composition waves after diffusion**

The program examines the limit $\lambda_{\min}=2\pi\sqrt{Dt/\ln(1/\varepsilon)}$, where $D$ is the interdiffusivity, $t$ the anneal time and $\varepsilon$ the standard error of a measured Fourier amplitude divided by its initial value. It asserts the decay law against quadrature of the diffusion kernel and diagonalization of a hopping matrix, and the limit against numerical root finding at four noise levels. Monte Carlo inversion of noisy profiles is asserted to give the predicted error at four wavelengths. For $\varepsilon=0.001$ the output gives $2.39\sqrt{Dt}$, which is 14.3 nm for the rough GaAs/AlGaAs parameters used. Further assertions cover a furnace offset, a composition-dependent diffusivity, finite depth resolution and discrete atomic planes. The output shows that a variation of $D$ by ±10 % about its mean-composition value, 20 % over the full composition swing, creates a false component 1.53 times the reference amplitude at the noise limit.

## Check in Python

```python
"""Shortest composition wavelength recoverable after a constant-D anneal.

Result under test: wavelength_min = 2 pi sqrt(D t / ln(1/eps)),
which is about 2.4 sqrt(D t) for eps = 0.001.
D   : interdiffusivity;  t : anneal time;  Dt : their product in nm^2
eps : standard error of the measured Fourier amplitude divided by the
      initial amplitude of that component
contrast : surviving amplitude divided by initial amplitude
Recoverable means that the surviving amplitude is at least its noise.
The example has rough typical values for a GaAs/AlGaAs superlattice.
"""
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def limit_formula(Dt, eps):
    return 2 * np.pi * np.sqrt(Dt / np.log(1 / eps))


def decay_formula(wavelength, Dt):
    return np.exp(-(2 * np.pi / wavelength) ** 2 * Dt)


def gaussian(variance, half_width, points=4001):
    y = np.linspace(-half_width, half_width, points)
    weight = np.exp(-y**2 / (2 * variance))
    return y, weight / weight.sum()


def kernel_contrast(wavelength, Dt):
    """Average a cosine over the diffusion kernel by direct quadrature."""
    y, weight = gaussian(2 * Dt, 12 * np.sqrt(2 * Dt))
    return np.sum(weight * np.cos(2 * np.pi * y / wavelength))


def hopping_contrast(wavelength, Dt, planes):
    """Diagonalize nearest-plane hopping on a ring one wavelength long."""
    spacing = wavelength / planes
    identity = np.eye(planes)
    matrix = (np.roll(identity, 1, axis=0) + np.roll(identity, -1, axis=0)
              - 2 * identity) * Dt / spacing**2
    rates, modes = np.linalg.eigh(matrix)
    start = np.cos(2 * np.pi * np.arange(planes) / planes)
    final = modes @ (np.exp(rates) * (modes.T @ start))
    return 2 / planes * np.dot(final, start)


def false_amplitude(variation, exponent):
    """Solve diffusion with D proportional to 1 + variation*u.

    The initial wave u = cos(theta) has twice the period of interest.
    exponent is k^2 Dt for the short period. The second harmonic is
    returned after inversion with the constant-D decay law.
    """
    n = 32
    theta = 2 * np.pi * np.arange(n) / n
    order = np.fft.fftfreq(n, 1 / n)

    def rate(_, u):
        flux_potential = u + variation * u**2 / 2
        return np.fft.ifft(-order**2 * np.fft.fft(flux_potential)).real

    solution = solve_ivp(rate, (0, exponent / 4), np.cos(theta),
                         method="LSODA", rtol=1e-9, atol=1e-12)
    assert solution.success
    harmonic = 2 / n * np.dot(solution.y[:, -1], np.cos(2 * theta))
    return harmonic * np.exp(exponent)


# Inputs of the example
D_cm2_s = 1e-17
time_h = 10.0
temperature = 1120.0
activation_eV = 4.0
amplitude = 0.1
point_noise = 0.001
points = 200
periods = 14
temperature_offset = 2.0
variation = 0.1
resolution = 2.0
plane_spacing = 0.28
target_error = 0.1
chosen_period = 10.0

D_nm2_s = D_cm2_s * 1e14
Dt = D_nm2_s * time_h * 3600
length = np.sqrt(Dt)
eps = point_noise / amplitude * np.sqrt(2 / points)
log_noise = np.log(1 / eps)
limit = limit_formula(Dt, eps)
accurate_limit = limit_formula(Dt, eps / target_error)

# Decay law: kernel quadrature and matrix diagonalization
for factor in (1.8, limit / length, 4.0, 8.0):
    w = factor * length
    assert np.isclose(kernel_contrast(w, Dt), decay_formula(w, Dt),
                      rtol=1e-7)
# A 400-plane ring has a discretization error of order 1e-4
assert np.isclose(hopping_contrast(limit, Dt, 400), eps, rtol=5e-4)

# Threshold found numerically for several noise levels
noise_levels = (1e-2, 1e-3, 1e-4, 1e-6)
numerical_limits = []
for noise in noise_levels:
    root = brentq(lambda w: np.log(kernel_contrast(w, Dt) / noise),
                  1.5 * length, 6 * length)
    assert np.isclose(root, limit_formula(Dt, noise), rtol=1e-6)
    numerical_limits.append(root / length)
assert abs(numerical_limits[1] - 2.4) < 0.05

# Sharpness from a finite difference of the kernel contrast
step = 1e-3
sharpness = np.log(kernel_contrast(limit * (1 + step), Dt)
                   / kernel_contrast(limit * (1 - step), Dt)) / (2 * step)
assert np.isclose(sharpness, 2 * log_noise, rtol=1e-4)

# Monte Carlo inversion; 4000 trials give about 1.1 % sampling error
rng = np.random.default_rng(12345)
phase = 2 * np.pi * periods * np.arange(points) / points
trials = 4000
inversion_errors = []
ratios = (0.9, 1.0, 1.1, accurate_limit / limit)
for ratio in ratios:
    w = ratio * limit
    clean = amplitude * kernel_contrast(w, Dt) * np.cos(phase)
    data = clean + rng.normal(0, point_noise, (trials, points))
    measured = 2 / points * data @ np.cos(phase)
    recovered = measured / decay_formula(w, Dt)
    error = np.sqrt(np.mean((recovered / amplitude - 1) ** 2))
    assert np.isclose(error, eps / decay_formula(w, Dt), rtol=0.06)
    inversion_errors.append(error)
assert inversion_errors[0] > 1 > inversion_errors[2]

# Longest anneal for a chosen period
longest_time = chosen_period**2 * log_noise / (4 * np.pi**2 * D_nm2_s)
assert np.isclose(kernel_contrast(chosen_period, D_nm2_s * longest_time),
                  eps, rtol=1e-7)

# Furnace hotter than assumed
kB_eV = Boltzmann / elementary_charge
D_excess = np.exp(activation_eV / kB_eV * (1 / temperature
                  - 1 / (temperature + temperature_offset))) - 1
recovered_factor = (kernel_contrast(limit, Dt * (1 + D_excess))
                    / decay_formula(limit, Dt))
assert np.isclose(recovered_factor, np.exp(-log_noise * D_excess), rtol=1e-6)

# Composition-dependent D: full solution against first-order theory
for b, tolerance in ((0.02, 0.003), (variation, 0.03)):
    theory = -b / 2 * (np.exp(log_noise / 2) - 1)
    assert np.isclose(false_amplitude(b, log_noise), theory, rtol=tolerance)
false_at_limit = false_amplitude(variation, log_noise)
variation_limits = []
for allowed in (1.0, target_error):
    exponent = 2 * np.log(1 + 2 * allowed / variation)
    assert np.isclose(abs(false_amplitude(variation, exponent)), allowed,
                      rtol=0.03)
    variation_limits.append(2 * np.pi / np.sqrt(exponent))
critical_variation = 2 / (np.exp(log_noise / 2) - 1)
assert np.isclose(abs(false_amplitude(critical_variation, log_noise)), 1,
                  rtol=0.03)

# Depth resolution: convolve two sampled kernels and measure the contrast
resolution_limit = limit_formula(Dt + resolution**2 / 2, eps)
half_width = 12 * np.sqrt(2 * Dt)
y, diffusion_weight = gaussian(2 * Dt, half_width)
_, response_weight = gaussian(resolution**2, half_width)
combined = np.convolve(diffusion_weight, response_weight)
y_combined = np.linspace(-2 * half_width, 2 * half_width, combined.size)
blurred = np.sum(combined * np.cos(2 * np.pi * y_combined / resolution_limit))
assert np.isclose(blurred, eps, rtol=1e-6)

# Discrete atomic planes, with a whole number of planes per period
planes = round(limit / plane_spacing)
lattice_period = planes * plane_spacing
lattice_change = (hopping_contrast(lattice_period, Dt, planes)
                  / decay_formula(lattice_period, Dt) - 1)
k_lattice = 2 * np.pi / lattice_period
lattice_theory = k_lattice**2 * Dt * (k_lattice * plane_spacing) ** 2 / 12
assert np.isclose(np.log1p(lattice_change), lattice_theory, rtol=0.01)

print("INPUTS (rough typical values, GaAs/AlGaAs)")
print(f"interdiffusivity D = {D_cm2_s:.1e} cm2/s")
print(f"anneal time = {time_h:.1f} h")
print(f"temperature = {temperature:.0f} K")
print(f"activation energy = {activation_eV:.1f} eV")
print(f"initial Al-fraction amplitude = {amplitude:.3f}")
print(f"noise per point in Al fraction = {point_noise:.4f}")
print(f"data points = {points}, whole periods = {periods}")
print("RESULTS")
print(f"Dt = {Dt:.2f} nm2 = {Dt * 1e-14:.2e} cm2")
print(f"sqrt(Dt) = {length:.3f} nm")
print(f"relative amplitude noise eps = {eps:.5f}")
print(f"ln(1/eps) = {log_noise:.4f}")
print(f"shortest wavelength / sqrt(Dt) = {limit / length:.4f}")
print(f"shortest wavelength = {limit:.2f} nm = {limit * 1e-7:.3e} cm")
print(f"surviving Al-fraction amplitude there = {amplitude * eps:.2e}")
print(f"data spacing there = {periods * limit / points:.3f} nm")
print(f"d ln(contrast)/d ln(wavelength) there = {sharpness:.2f}")
for noise, value in zip(noise_levels, numerical_limits):
    print(f"eps {noise:.0e}: shortest wavelength/sqrt(Dt) = {value:.3f}")
print(f"limit for {target_error:.0%} error = {accurate_limit:.2f} nm")
print(f"  the same / sqrt(Dt) = {accurate_limit / length:.3f}")
print("Monte Carlo rms error of recovered amplitude / true amplitude")
for ratio, error in zip(ratios, inversion_errors):
    print(f"  at {ratio:.3f} of shortest wavelength: {error:.3f}")
print(f"longest anneal for {chosen_period:.0f} nm period = "
      f"{longest_time / 3600:.2f} h")
print("NEGLECTED EFFECTS")
print(f"furnace offset = {temperature_offset:.1f} K")
print(f"  excess of D = {100 * D_excess:.2f} %")
print(f"  recovered/true amplitude at limit = {recovered_factor:.3f}")
print(f"variation of D over amplitude = +/-{100 * variation:.0f} %")
print(f"  false/true initial amplitude at limit = {false_at_limit:.3f}")
print(f"  variation giving ratio 1 = {100 * critical_variation:.2f} %")
print(f"  wavelength/sqrt(Dt) for false ratio 1 = {variation_limits[0]:.3f}")
print(f"  wavelength/sqrt(Dt) for false ratio {target_error:.1f} = "
      f"{variation_limits[1]:.3f}")
print(f"  these wavelengths = {variation_limits[0] * length:.2f} and "
      f"{variation_limits[1] * length:.2f} nm")
print(f"depth resolution (standard deviation) = {resolution:.1f} nm")
print(f"  shortest wavelength with it = {resolution_limit:.2f} nm")
print(f"plane spacing = {plane_spacing:.2f} nm")
print(f"  period used for lattice test = {lattice_period:.2f} nm")
print(f"  change of surviving amplitude = {100 * lattice_change:.2f} %")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS (rough typical values, GaAs/AlGaAs)
interdiffusivity D = 1.0e-17 cm2/s
anneal time = 10.0 h
temperature = 1120 K
activation energy = 4.0 eV
initial Al-fraction amplitude = 0.100
noise per point in Al fraction = 0.0010
data points = 200, whole periods = 14
RESULTS
Dt = 36.00 nm2 = 3.60e-13 cm2
sqrt(Dt) = 6.000 nm
relative amplitude noise eps = 0.00100
ln(1/eps) = 6.9078
shortest wavelength / sqrt(Dt) = 2.3906
shortest wavelength = 14.34 nm = 1.434e-06 cm
surviving Al-fraction amplitude there = 1.00e-04
data spacing there = 1.004 nm
d ln(contrast)/d ln(wavelength) there = 13.82
eps 1e-02: shortest wavelength/sqrt(Dt) = 2.928
eps 1e-03: shortest wavelength/sqrt(Dt) = 2.391
eps 1e-04: shortest wavelength/sqrt(Dt) = 2.070
eps 1e-06: shortest wavelength/sqrt(Dt) = 1.690
limit for 10% error = 17.57 nm
  the same / sqrt(Dt) = 2.928
Monte Carlo rms error of recovered amplitude / true amplitude
  at 0.900 of shortest wavelength: 5.122
  at 1.000 of shortest wavelength: 1.007
  at 1.100 of shortest wavelength: 0.303
  at 1.225 of shortest wavelength: 0.099
longest anneal for 10 nm period = 4.86 h
NEGLECTED EFFECTS
furnace offset = 2.0 K
  excess of D = 7.67 %
  recovered/true amplitude at limit = 0.589
variation of D over amplitude = +/-10 %
  false/true initial amplitude at limit = -1.534
  variation giving ratio 1 = 6.53 %
  wavelength/sqrt(Dt) for false ratio 1 = 2.546
  wavelength/sqrt(Dt) for false ratio 0.1 = 4.239
  these wavelengths = 15.28 and 25.43 nm
depth resolution (standard deviation) = 2.0 nm
  shortest wavelength with it = 14.74 nm
plane spacing = 0.28 nm
  period used for lattice test = 14.28 nm
  change of surviving amplitude = 0.88 %
ALL CHECKS PASSED
```
